# Lattice contact coupling, scattering length and unitarity for cubic Hubbard hopping: a program that tests the result

```python
"""
Result under test: two particles with on-site coupling U on a simple cubic
lattice (hopping t, spacing b) at zero total momentum have scattering length a,
    t/U = b/(8 pi a) - W/4,
    W = average over the Brillouin zone of 1/(3 - cos k1 - cos k2 - cos k3).
Unitarity (1/a = 0) therefore lies at U = -4 t/W.
Energies are in units of t, lengths in units of b. Pair energies are measured
from the two-particle band bottom, -12 t. Zero-energy wave: psi -> 1 - a/r.
"""
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve, eigs
from scipy.special import ive, gamma, erf

t = 1.0


def lattice_integral(site=(0, 0, 0), shift=0.0):
    """BZ average of exp(i k.site)/(3 + shift - sum cos k), by Laplace transform."""
    def integrand(s):
        return np.exp(-shift * s) * np.prod([ive(n, s) for n in site])
    near = quad(integrand, 0, 1, epsabs=1e-13, epsrel=1e-12)[0]
    far = quad(lambda u: 2 * integrand(1 / u**2) / u**3, 0, 1,
               epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    return near + far


W = lattice_integral()
U_unitary = -4 * t / W


def inverse_length(U):
    """b/a from the derived relation."""
    return 8 * np.pi * (t / U + W / 4)


def coupling(a):
    """U from the derived relation, for a given a/b."""
    return t / (1 / (8 * np.pi * a) - W / 4 / t * t)


# --- Watson's integral: direct zone sum and closed form
def zone_sum(n):
    c = np.cos((np.arange(n) + 0.5) * np.pi / n)
    return np.mean(1 / (3 - c[:, None, None] - c[None, :, None] - c[None, None, :]))


W_coarse, W_fine = zone_sum(50), zone_sum(100)
W_sum = 2 * W_fine - W_coarse          # removes the error proportional to 1/n
W_closed = (np.sqrt(6) / (96 * np.pi**3) * gamma(1 / 24) * gamma(5 / 24)
            * gamma(7 / 24) * gamma(11 / 24))
assert abs(W_sum - W) < 2e-5
assert abs(W_closed - W) < 1e-9

# --- Large-distance form of the lattice Green function
tail = {r: 8 * np.pi * r * lattice_integral((r, 0, 0)) / 4 for r in (5, 10, 20)}
assert abs(tail[20] - 1) < 2e-3
assert abs(tail[20] - 1) < abs(tail[10] - 1) < abs(tail[5] - 1)

# --- Full two-particle problem on a periodic 3 x 3 x 3 lattice
L = 3
sites = list(itertools.product(range(L), repeat=3))
index = {s: i for i, s in enumerate(sites)}
N = len(sites)
neighbours = []
for s in sites:
    row = []
    for axis in range(3):
        for step in (1, -1):
            moved = list(s)
            moved[axis] = (moved[axis] + step) % L
            row.append(index[tuple(moved)])
    neighbours.append(row)
hop = np.zeros((N, N))
for i in range(N):
    hop[i, neighbours[i]] = -t
U_box = -8.0
H_pair = np.kron(hop, np.eye(N)) + np.kron(np.eye(N), hop)
H_pair[np.arange(N) * (N + 1), np.arange(N) * (N + 1)] += U_box
E_pair = np.linalg.eigvalsh(H_pair)[0] + 12 * t

# Same lattice, two identical bosons in the occupation-number basis
states = list(itertools.combinations_with_replacement(range(N), 2))
number = {s: i for i, s in enumerate(states)}
H_bose = np.zeros((len(states), len(states)))
for col, (i, j) in enumerate(states):
    if i == j:
        H_bose[col, col] += U_box
    for source in {i, j}:
        other = j if source == i else i
        occupation = 2 if i == j else 1
        for target in neighbours[source]:
            final = tuple(sorted((other, target)))
            gain = 2 if other == target else 1
            H_bose[number[final], col] -= t * np.sqrt(occupation * gain)
assert np.allclose(H_bose, H_bose.T)
E_bose = np.linalg.eigvalsh(H_bose)[0] + 12 * t

k = 2 * np.pi * np.array(sites) / L
pair_kinetic = 4 * t * np.sum(1 - np.cos(k), axis=1)
E_secular = brentq(lambda E: 1 / U_box + np.mean(1 / (pair_kinetic - E)),
                   -20, -1e-6, xtol=1e-12)
assert abs(E_pair - E_secular) < 1e-8
assert abs(E_bose - E_secular) < 1e-8


# --- Relative motion in real space: even sector of a cube with walls at +-M
def relative_hamiltonian(U, M):
    line = sp.diags([-np.ones(M - 1), 2 * np.ones(M), -np.ones(M - 1)],
                    [-1, 0, 1]).tolil()
    line[0, 1] = -2                     # mirror symmetry psi(-1) = psi(1)
    line, one = line.tocsr(), sp.identity(M, format="csr")
    lap = (sp.kron(sp.kron(line, one), one) + sp.kron(sp.kron(one, line), one)
           + sp.kron(sp.kron(one, one), line))
    contact = sp.csr_matrix(([U], ([0], [0])), shape=(M**3, M**3))
    return (2 * t * lap + contact).tocsc()


def measured_inverse_length(U, M=16):
    """b/a from the tail A + B/r of the zero-energy solution with psi = 1 at the wall."""
    xyz = np.array(list(itertools.product(range(M), repeat=3)))
    wall_source = 2 * t * np.sum(xyz == M - 1, axis=1).astype(float)
    psi = spsolve(relative_hamiltonian(U, M), wall_source,
                  permc_spec="MMD_AT_PLUS_A")
    r = np.sqrt(np.sum(xyz**2, axis=1))
    use = (r > 4.5) & (r < 11)
    weight = np.sqrt(2.0 ** np.sum(xyz[use] > 0, axis=1))
    design = np.column_stack([np.ones(use.sum()), 1 / r[use]])
    A, B = np.linalg.lstsq(design * weight[:, None], psi[use] * weight, rcond=None)[0]
    return -A / B


direct = {U: measured_inverse_length(U) for U in (-12.0, -4.0, 8.0, 1e6)}
for U, value in direct.items():
    assert abs(value - inverse_length(U)) < 0.005 * (1 + abs(value)), (U, value)
U_direct = brentq(measured_inverse_length, -9, -7, xtol=1e-4)
assert abs(U_direct - U_unitary) < 0.01


# --- Dimer
def binding(U):
    """Binding energy from 1/|U| = BZ average of 1/(pair kinetic energy + E_B)."""
    return 4 * t * brentq(lambda w: lattice_integral(shift=w) / (4 * t) - 1 / abs(U),
                          1e-9, 10, xtol=1e-13)


E_dimer = binding(-10.0)
E_dimer_direct = -eigs(relative_hamiltonian(-10.0, 14), k=1, sigma=-2.0,
                       return_eigenvectors=False)[0].real
assert abs(E_dimer - E_dimer_direct) < 1e-5
dimers = {a: (coupling(a), binding(coupling(a))) for a in (4, 20, 100)}
ratios = {a: E * a**2 / (2 * t) for a, (_, E) in dimers.items()}
assert abs(ratios[100] - 1) < 0.01
assert abs(ratios[100] - 1) < abs(ratios[20] - 1) < abs(ratios[4] - 1)

# --- Quadratic dispersion t k^2 filling the same cubic zone
cube = quad(lambda x: 2 * x * (np.sqrt(np.pi) * erf(np.pi * x) / x)**3, 0, 1)[0]
cube += quad(lambda x: 2 * x * (np.sqrt(np.pi) * erf(np.pi * x) / x)**3, 1, np.inf)[0]
cube_faces = 24 * np.pi * dblquad(lambda y, x: 1 / (1 + x*x + y*y), 0, 1, 0, 1)[0]
assert abs(cube - cube_faces) < 1e-6
U_quadratic = -2 * t * (2 * np.pi)**3 / cube

print(f"Watson integral W, Laplace-Bessel form: {W:.9f}")
print(f"W, Gamma-function closed form: {W_closed:.9f}")
print(f"W, zone sum with 50 points per axis: {W_coarse:.6f}")
print(f"W, zone sum with 100 points per axis: {W_fine:.6f}")
print(f"W, zone sum extrapolated: {W_sum:.6f}")
print(f"G(0) = W/4: {W / 4:.6f} 1/t")
print(f"Unitarity coupling -4/W: {U_unitary:.5f} t")
print(f"Unitarity coupling, real-space solution: {U_direct:.4f} t")
for r, value in tail.items():
    print(f"8 pi t r G(r)/b on axis at r = {r} b: {value:.5f}")
print(f"3x3x3 lattice, U = {U_box:.1f} t, pair energy from band bottom:")
print(f"  distinguishable particles: {E_pair:.8f} t")
print(f"  identical bosons: {E_bose:.8f} t")
print(f"  secular equation: {E_secular:.8f} t")
for U, value in direct.items():
    print(f"b/a at U = {U:g} t: formula {inverse_length(U):.4f}, real space {value:.4f}")
for U in (-12, -10, -9, -8, -7, -6, -4, -1, 1, 8):
    print(f"a at U = {U} t: {1 / inverse_length(U):.4f} b")
print(f"Weak-coupling estimate U/(8 pi t) at U = 1 t: {1 / (8 * np.pi):.4f} b")
print(f"a for infinite repulsion: {1 / (2 * np.pi * W):.5f} b")
print(f"U for a = -4 b: {coupling(-4):.4f} t")
for a, (U, E) in dimers.items():
    print(f"a = {a} b: U = {U:.4f} t, E_B = {E:.6f} t")
    print(f"  universal 2 t b^2/a^2 = {2 / a**2:.6f} t, ratio = {ratios[a]:.4f}")
print(f"Dimer at U = -10 t, integral equation: {E_dimer:.6f} t")
print(f"Dimer at U = -10 t, real-space matrix: {E_dimer_direct:.6f} t")
print(f"b/a at the rounded U = -7.914 t: {inverse_length(-7.914):.3e}")
print(f"a at the rounded U = -7.914 t: {1 / inverse_length(-7.914):.0f} b")
print(f"Unitarity coupling, quadratic dispersion: {U_quadratic:.4f} t")
print("checks complete")
```

Output:

```
Watson integral W, Laplace-Bessel form: 0.505462020
W, Gamma-function closed form: 0.505462020
W, zone sum with 50 points per axis: 0.502680
W, zone sum with 100 points per axis: 0.504071
W, zone sum extrapolated: 0.505462
G(0) = W/4: 0.126366 1/t
Unitarity coupling -4/W: -7.91355 t
Unitarity coupling, real-space solution: -7.9137 t
8 pi t r G(r)/b on axis at r = 5 b: 1.01166
8 pi t r G(r)/b on axis at r = 10 b: 1.00258
8 pi t r G(r)/b on axis at r = 20 b: 1.00063
3x3x3 lattice, U = -8.0 t, pair energy from band bottom:
  distinguishable particles: -0.87269124 t
  identical bosons: -0.87269124 t
  secular equation: -0.87269124 t
b/a at U = -12 t: formula 1.0815, real space 1.0821
b/a at U = -4 t: formula -3.1073, real space -3.1093
b/a at U = 8 t: formula 6.3175, real space 6.3214
b/a at U = 1e+06 t: formula 3.1759, real space 3.1779
a at U = -12 t: 0.9246 b
a at U = -10 t: 1.5091 b
a at U = -9 t: 2.6083 b
a at U = -8 t: 29.1385 b
a at U = -7 t: -2.4127 b
a at U = -6 t: -0.9873 b
a at U = -4 t: -0.3218 b
a at U = -1 t: -0.0455 b
a at U = 1 t: 0.0353 b
a at U = 8 t: 0.1583 b
Weak-coupling estimate U/(8 pi t) at U = 1 t: 0.0398 b
a for infinite repulsion: 0.31487 b
U for a = -4 b: -7.3361 t
a = 4 b: U = -8.5897 t, E_B = 0.117904 t
  universal 2 t b^2/a^2 = 0.125000 t, ratio = 0.9432
a = 20 b: U = -8.0401 t, E_B = 0.004928 t
  universal 2 t b^2/a^2 = 0.005000 t, ratio = 0.9856
a = 100 b: U = -7.9385 t, E_B = 0.000199 t
  universal 2 t b^2/a^2 = 0.000200 t, ratio = 0.9970
Dimer at U = -10 t, integral equation: 0.801581 t
Dimer at U = -10 t, real-space matrix: 0.801581 t
b/a at the rounded U = -7.914 t: 1.798e-04
a at the rounded U = -7.914 t: 5563 b
Unitarity coupling, quadratic dispersion: -10.2887 t
checks complete
```
